# Why a Crystal's Charge Density Does Not Fix Its Mean Potential

Suppose the valence-band offset between a semiconductor and a gate oxide is needed. Two small bulk calculations, one per material, give each valence edge relative to that crystal's mean electrostatic potential. A decision follows. Can the two mean potentials be obtained from the two bulk charge densities, so that the offset is a subtraction, or must the interface itself be calculated? The second road costs far more, since it needs a supercell thick enough to contain bulk-like regions of both materials.

The belief that favours the cheap road runs as follows. The charge density of a perfect crystal is known at every point. Poisson's equation turns charge into potential. The crystal is neutral, and it can be divided into cells with neither net charge nor dipole, so no long-range field spoils the sum. The mean potential should therefore be a bulk property, like the density itself.

Most of this is sound. For an isolated molecule, the density together with the condition that the potential vanish at infinity does fix the potential. In a crystal, the density does fix how the periodic potential varies from point to point. What fails is the last inference: neutral, dipole-free cells make the mean potential finite, but they do not make it unique.

## Where the information is missing

Let \(\rho(\mathbf r)\) be the periodic charge density, with zero mean, and write it as a sum of identical localized pieces, one per lattice vector \(\mathbf R\):

\[
\rho(\mathbf r)=\sum_{\mathbf R}c(\mathbf r-\mathbf R),\qquad
\int c\,d^3r=0,\qquad \int \mathbf r\,c\,d^3r=0 .
\]

The piece \(c\) will be called a cell. It may overlap its neighbours. With \(c(\mathbf k)=\int c(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r\) and cell volume \(\Omega\), the Fourier coefficient of the density at a reciprocal-lattice vector \(\mathbf G\) is \(c(\mathbf G)/\Omega\). Poisson's equation, \(\nabla^2V=-\rho/\varepsilon_0\), becomes \(-G^2V(\mathbf G)=-c(\mathbf G)/(\varepsilon_0\Omega)\), so

\[
V(\mathbf G)=\frac{c(\mathbf G)}{\varepsilon_0\Omega G^2},\qquad \mathbf G\neq0 .
\]

The mean potential is the coefficient at \(\mathbf G=0\). There the equation reads \(0\cdot V(0)=0\), which any value satisfies.

One may try to rescue the missing value by a limit. Expand the exponential for small \(\mathbf k=k\mathbf n\), with \(\mathbf n\) a unit vector. The terms of order zero and one vanish because the cell has no charge and no dipole, which leaves

\[
c(\mathbf k)\simeq-\tfrac12k^2\,\mathbf n\cdot\mathsf M\cdot\mathbf n,\qquad
M_{ij}=\int r_ir_j\,c(\mathbf r)\,d^3r .
\]

Dividing by \(\varepsilon_0\Omega k^2\) gives the finite limit \(-\mathbf n\cdot\mathsf M\cdot\mathbf n/(2\varepsilon_0\Omega)\). But this limit uses \(c(\mathbf k)\) between the reciprocal-lattice points, and the periodic density contains \(c\) at those points alone. Two cells can agree at every \(\mathbf G\) and differ in between.

## What the limit means in real space

The limit is the mean potential inside a slab built from whole cells, measured from vacuum. To show this, take one sheet of cells perpendicular to \(\mathbf n\), and let \(z\) run along \(\mathbf n\). Let \(A\) be the area per cell in the sheet and \(\lambda(z)\) the charge density averaged over the plane. Then

\[
\int\lambda\,dz=0,\qquad \int z\lambda\,dz=0,\qquad
\int z^2\lambda\,dz=\frac{\mathbf n\cdot\mathsf M\cdot\mathbf n}{A}.
\]

The plane-averaged potential \(v(z)\) of this sheet obeys \(v''=-\lambda/\varepsilon_0\). Set \(v=v'=0\) in the vacuum on the left. On the right, \(v'=-(1/\varepsilon_0)\int\lambda\,dz=0\), and integrating once more gives

\[
v(\text{right})=-\frac1{\varepsilon_0}\int(z-z')\lambda(z')\,dz'
=\frac1{\varepsilon_0}\int z'\lambda(z')\,dz'=0 .
\]

The middle expression also shows why dipoles are excluded: each sheet with a dipole would add a potential step, and a stack of them would carry an average field.

Since \(v\) and \(v'\) vanish on both sides, two integrations by parts leave no boundary terms:

\[
\int v\,dz=-\int z\,v'\,dz=\frac12\int z^2v''\,dz
=-\frac1{2\varepsilon_0}\int z^2\lambda\,dz .
\]

Now stack such sheets with spacing \(p\), where \(Ap=\Omega\). Deep inside, the average over one period collects the successive parts of \(v\) from successive sheets, which together make up the whole integral of \(v\). Hence

\[
\bar V=\frac1p\int v\,dz
=-\frac{\mathbf n\cdot\mathsf M\cdot\mathbf n}{2\varepsilon_0\Omega}. \tag{1}
\]

If \(\mathsf M\) is isotropic, \(\mathbf n\cdot\mathsf M\cdot\mathbf n=\mathrm{Tr}\,\mathsf M/3\) for every direction, and

\[
\bar V=-\frac{\mathrm{Tr}\,\mathsf M}{6\varepsilon_0\Omega}. \tag{2}
\]

The sign can be checked on a neutral atom. Its nucleus sits at the origin and its electrons are spread outside, so the trace is negative and the mean potential positive, as it should be near an incompletely screened nucleus.

## Two cells, one crystal

Zincblende symmetry allows a clean demonstration. Let rigid, spherical ions of charge \(+q\) and \(-q\) occupy the cation and anion sites of a crystal with lattice constant \(a\), so that \(\Omega=a^3/4\). From a cation, the four neighbouring anions lie at

\[
\mathbf t_i=\tfrac a4(1,1,1),\ \tfrac a4(1,-1,-1),\ \tfrac a4(-1,1,-1),\ \tfrac a4(-1,-1,1).
\]

Cell A is one cation with a quarter of an anion at each \(\mathbf t_i\). Cell B is one anion with a quarter of a cation at each of its four neighbouring sites, which lie at \(-\mathbf t_i\) from it. Both are neutral. Both lack a dipole, because \(\sum_i\mathbf t_i=0\).

They generate the same crystal. The differences \(\mathbf t_i-\mathbf t_j\) are lattice vectors, so each anion site in a crystal of A cells receives one quarter from each of four cells, making a whole anion. The same count holds for cations in a crystal of B cells. Numerically, the Fourier coefficients of the two cells agree at all the reciprocal-lattice vectors compared, to about \(3\times10^{-16}\,e\), which is rounding error.

For the second moments, each component of \(\mathbf t_i\) squared is \(a^2/16\), and the mixed products cancel in the sum over \(i\). Thus \(\sum_i\mathbf t_i\mathbf t_i=(a^2/4)\,\mathsf 1\), and both cells are isotropic. With bond length \(d\), where \(d^2=3a^2/16\), point ions give

\[
\mathrm{Tr}\,\mathsf M_A=-4\cdot\tfrac q4d^2=-qd^2,\qquad
\mathrm{Tr}\,\mathsf M_B=+qd^2 .
\]

If the ions are Gaussian clouds with standard deviations \(s_+\) and \(s_-\), each adds its charge times \(3s^2\). Either cell contains one cation's worth and one anion's worth of cloud, so both traces gain the same term \(3q(s_+^2-s_-^2)\). It cancels in the difference:

\[
\bar V_A-\bar V_B=\frac{2qd^2}{6\varepsilon_0\Omega}
=\frac{q\,(3a^2/16)}{3\varepsilon_0\,(a^3/4)}
=\frac{q}{4\varepsilon_0a}. \tag{3}
\]

## The size of the ambiguity

Take \(a=0.45\) nm and \(q=1.5e\), rough values in the regime of cubic GaN, with chosen widths \(s_+=0.04\) nm and \(s_-=0.07\) nm. Then \(d=0.1949\) nm, \(\Omega=0.02278\) nm³ and \(e/\varepsilon_0=18.095\) V nm. The point-ion part of the trace is \(\mp1.5\times0.1949^2=\mp0.0570\) in units of \(e\) nm², and the widths add \(-0.0149\) to each. The totals are \(-0.0718\) for A and \(+0.0421\) for B. Equation (2) gives

\[
\bar V_A=\frac{18.095\times0.0718}{6\times0.02278}\ \text{V}=+9.51\ \text{V},
\]

\[
\bar V_B=-\frac{18.095\times0.0421}{6\times0.02278}\ \text{V}=-5.57\ \text{V}.
\]

The difference is 15.08 V, in agreement with (3): \(18.095\times1.5/(4\times0.45)=15.08\).

This is not an artefact of an ill-defined sum. With charge, dipole and the traceless part of the quadrupole all zero, a cell's outside potential falls at least as fast as \(1/R^4\). The sum over distant cells, whose number grows as \(R^2dR\), converges absolutely, so the shape ceases to matter as the crystal grows. Direct Coulomb sums over finite clusters confirm it: a sphere gives \(+9.506\) V for A and \(-5.574\) V for B, and a cube gives \(+9.503\) V and \(-5.571\) V. Both shapes are centrosymmetric, which cancels the leading remainder. A tetrahedron converges more slowly, roughly as the inverse of its size: with inradius \(6a\), its two orientations give \(+9.375\) V and \(+9.639\) V for A. Numerical integration of Poisson's equation for (001), (110) and (111) slabs also returns \(+9.506\) V and \(-5.574\) V on all three.

Nor are these two values the full list. For any number \(w\), the mixture \(wc_A+(1-w)c_B\) is again neutral, dipole-free and isotropic, and it generates the same density. Its mean potential is \(w\bar V_A+(1-w)\bar V_B\). As \(w\) runs from 0 to 1, every value between \(-5.57\) V and \(+9.51\) V appears.

## The difference lies at the surface

Both results are correct, but they belong to different finite objects. Viewed along [001], cell A is a full cation layer between two half-filled anion layers, at \(\pm a/4\). When cells are stacked at spacing \(a/2\), adjoining halves merge into full layers, but the outermost ones stay half filled. Each outer site then holds half an ion, which gives the same plane average as whole ions on half of the sites. A slab of A cells therefore ends in half-filled anion layers, and a slab of B cells in half-filled cation layers. The interiors are identical.

One slab can carry both faces. Let \(\sigma=q/(a^2/2)=2q/a^2\) be the magnitude of a full layer's charge per area. Going from left to right in steps of \(a/4\), the layers carry

\[
-\tfrac\sigma2,\ +\sigma,\ -\sigma,\ +\sigma,\ \ldots,\ -\sigma,\ +\tfrac\sigma2 .
\]

Split each full layer into two halves and pair each half with its neighbour across the adjacent gap. The gaps then hold dipoles per area of alternately \(+\sigma a/8\) and \(-\sigma a/8\). The number of gaps is odd and the first dipole is positive, so the total is \(+\sigma a/8\), whatever the thickness. The potential on the right exceeds that on the left by

\[
\frac{\sigma a}{8\varepsilon_0}=\frac{q}{4\varepsilon_0a}=15.08\ \text{V}.
\]

This is the difference (3). The slab has one interior and two vacuum levels. Its interior mean is \(+9.51\) V from the left vacuum and \(-5.57\) V from the right. The question "what is the mean potential of this crystal?" has no answer until one says where the reference point lies. The two vacuum levels are local: each holds just outside its face, at distances small compared with the width of the slab. Electrostatic work does not depend on the path taken. For a wide disc cut from this slab, the potential at infinity lies midway between the two levels, and the interior mean on the axis, measured from infinity, is 1.97 V.

## When the trace is not enough

For equation (2) to hold in slabs of every orientation, \(\mathsf M\) must be isotropic; being neutral and dipole-free is insufficient. A third cell, C, shows this. It has a cation at the origin, three eighths of an anion at each of \(\frac a4(1,-1,-1)\) and \(\frac a4(-1,1,-1)\), and one eighth at each of \(\frac a4(1,-1,3)\) and \(\frac a4(-1,1,3)\). The anion weights add to one, and the dipole vanishes because \(\frac34(-1)+\frac14(3)=0\). The last two sites differ from the first two by the lattice vector \((0,0,a)\), so C builds the same crystal as A and B.

All its ions lie in one (110) plane. For a slab with that normal the point charges contribute nothing to \(\mathbf n\cdot\mathsf M\cdot\mathbf n\), and the ion widths alone remain. The slab calculation gives 1.97 V, midway between A and B. This is the ideal (110) face, cut between complete neutral planes. The same cell gives 24.59 V in a (001) slab and 9.51 V in a (111) slab, as (1) requires. The trace formula would assign 14.53 V to all three and match none of them. Thus the trace gives the mean for slabs of every orientation only when \(\mathsf M\) is isotropic; otherwise each facet selects its own component \(\mathbf n\cdot\mathsf M\cdot\mathbf n\).

## Consequence for a band lineup

For a given finite crystal, the choice of cell is bookkeeping. Describe the A-terminated (001) slab with B cells. At the left face some charge is left over: \(-\sigma/2\) at the outer half-layer and \(+\sigma/2\) a distance \(a/4\) further in. It forms a dipole per area \(+\sigma a/8\), which raises the interior by 15.08 V. The sum is \(-5.57+15.08=9.51\) V, the value found directly with A cells. In general, for a slab whose leftover charge sums to zero at each face,

\[
\bar V=\text{(cell term)}+\frac{\text{leftover surface dipole per area}}{\varepsilon_0}.
\]

The dipole counts as positive when it points into the crystal. Another cell changes both terms and leaves their sum alone. Dropping the second term while keeping the first is the error.

The same holds at an interface between crystals X and Y. Let \(\epsilon_v\) be a valence edge measured from the electron's mean electrostatic energy \(-e\bar V\). Then

\[
E_v^X-E_v^Y=(\epsilon_v^X-\epsilon_v^Y)-e(\bar V_X-\bar V_Y).
\]

Bulk calculations supply the first bracket. The second needs the charge density across the junction. A periodic bulk calculation that sets its own mean potential to zero has adopted a convention, and subtracting two such zeros supplies no information about the junction.

A model junction makes the point numerically. Join the crystal above to a second one made of neutral, dipole-free units with mean potential \(+4.47\) V. Hold the second crystal, its termination and the 0.20 nm gap fixed. With A termination the first crystal's mean lies \(9.51-4.47=5.04\) V above the second's; with B termination it lies at \(-5.57-4.47=-10.04\) V. Neither bulk density has changed, yet the lineup has moved by 15.08 V. This freedom belongs to a junction whose interface composition can change, and not every junction has it. Take a coherent common-anion junction in the same model, with equal lattice constants and widths, cation charges \(1.5e\) and \(1.6e\), and each anion balancing a quarter of the charge of each of its four neighbours. Both sides are then built of A-type cells, and the lineup is \(-0.63\) V on (001), (110) and (111) alike.

## How the numbers compare with real GaN

The 15 V is a property of rigid ions, and real GaN breaks that assumption first. Its electrons respond to the surface dipole. Dividing by a rough optical dielectric constant of 5.3 brings the difference to about 3 V. This is an order of magnitude at best: a bulk constant is applied to a layer one atom thick, and a formal charge of \(3e\) in place of \(1.5e\) would double the result. It shows that the shift need not be small beside the band gap of roughly 3 eV, but it does not predict the value for a real GaN surface. Surface relaxation matters too: moving the outer half-layers of the A slab inward by 0.01 nm lowers its unscreened mean by 1.34 V. Thermal expansion over 100 K changes the difference by about 8 mV, which is negligible here.

The absolute values mean still less. The model omits most of each atom's electron cloud. A neutral spherical atom has the same second moment wherever it is placed, since its charge and dipole vanish, so adding such atoms shifts A and B equally. Spherically averaged free Ga and N atoms, computed by unrestricted Hartree–Fock in the def2-TZVP basis, would add about 19.4 V to both; larger basis sets with diffuse functions raise this by about 0.2 V. That estimate leaves out correlation, relativity and bonding.

The half-filled layers also assume perfect balance. Suppose the two faces have opposite coverage errors, each ion counts with a formal charge of \(3e\), the static dielectric constant is roughly 9, and no carriers or surface states compensate. An error of 0.5 % of a full layer then produces a field of 3 MV/cm, a rough breakdown value. Finally, GaN devices generally use the wurtzite form, whose spontaneous polarization is absent from this cubic model.

The opening decision is therefore settled by what has been specified. If the atomic structure and charge at the junction are known, the mean-potential difference is determined and can be calculated. If two infinite-crystal densities are all that is given, it is not. The numerical output below lists the values for each cell, facet and termination.

## Computed values

```
Lattice constant a: 0.450 nm; ion charge q: 1.50 e
Cation width: 0.040 nm; anion width: 0.070 nm
Bond length: 0.19486 nm
Cell volume: 0.022781 nm^3; (001) cell area: 0.10125 nm^2
e/eps0: 18.0951 V nm
Largest Fourier mismatch of cells A, B, C: 2.6e-16 e
Second-moment trace, cell A: -0.071803 e nm^2
Second-moment trace, cell B: +0.042103 e nm^2
Second-moment trace, cell C: -0.109772 e nm^2
Part of each trace from ion widths: -0.014850 e nm^2
Common mean from ion widths: +1.966 V
Mean potential from trace, cell A: +9.506 V
Mean potential from trace, cell B: -5.574 V
Difference A minus B: 15.079 V
Direct sum, sphere, cell A: +9.506 V
Direct sum, sphere, cell B: -5.574 V
Direct sum, cube, cell A: +9.503 V
Direct sum, cube, cell B: -5.571 V
Poisson slab (001), cell A: +9.506 V
Poisson slab (001), cell B: -5.574 V
Poisson slab (001), cell C: +24.585 V
Poisson slab (110), cell A: +9.506 V
Poisson slab (110), cell B: -5.574 V
Poisson slab (110), cell C: +1.966 V
Poisson slab (111), cell A: +9.506 V
Poisson slab (111), cell B: -5.574 V
Poisson slab (111), cell C: +9.506 V
Cell C, trace formula misapplied: +14.532 V
Mixed slab, right minus left vacuum: +15.079 V
Mixed slab interior from left vacuum: +9.506 V
Mixed slab interior from right vacuum: -5.574 V
Leftover dipole step, A slab in B cells: +15.079 V
Second crystal: charge 1.00 e, layer spacing 0.10 nm
Second crystal: width 0.05 nm, interface gap 0.20 nm
Second crystal mean potential: +4.468 V
Interface lineup, termination A: +5.038 V
Interface lineup, termination B: -10.042 V
Rough optical, static constants: 5.3, 9.0
Difference after crude optical screening: 2.85 V
Inward outer-layer relaxation tried: 0.010 nm
Change of A mean by that relaxation: -1.340 V
Rough expansion: 5.0e-06 /K; rise: 100 K
Change of difference by expansion: -7.54 mV
Rough breakdown field: 3.0 MV/cm
Formal ion charge for coverage estimate: 3.0 e
Opposite coverage error giving breakdown: 0.50 %
UHF/def2-TZVP total electron r^2, Ga: 0.1129 nm^2
UHF/def2-TZVP total electron r^2, N: 0.0337 nm^2
Common mean from neutral free-atom clouds: +19.41 V
```
